# Margin comments on the capture barrier: the assumption of equal curvature

**The passage.** A neutral oxide trap captures a hole from the channel of a transistor. The energies of the states before and after capture are parabolas of equal curvature along one configuration coordinate, with relaxation energy $E_R$ and offset $\Delta E=\Delta E_0-qxF$. They cross at a height

$$E_{12}=\frac{(E_R+\Delta E)^2}{4E_R}$$

above the first minimum. For small offsets the capture time varies with field as $\exp(-qxF/2k_BT)$, and the capture and emission times obey $\tau_c/\tau_e=\exp(\Delta E/k_BT)$.

## "The states before and after capture"

State 1 is the neutral trap with the hole in the channel. State 2 is the positive trap with the hole captured. $\Delta E$ is the minimum of state 2 minus the minimum of state 1, $q>0$ is the elementary charge, and $x$ is the depth of the trap measured from the channel. The oxide field $F$ is uniform, and it is positive when it points from channel to gate. The captured charge then sits at a potential lower by $xF$, hence the term $-qxF$.

The hole comes from a single level at the Fermi level of the channel. That level is occupied with probability 1/2 and empty with probability 1/2, so capture and emission carry the same occupation factor. Spin multiplicities are left out of both rates. For a level whose hole energy lies $\varepsilon$ above the Fermi level, the ratio of empty to occupied probability is $\exp(\varepsilon/k_BT)$, and $\tau_c/\tau_e$ gains this factor.

## "They cross at": where equal curvature enters

Let $u$ be the coordinate divided by the distance between the two minima. With equal curvatures,

$$V_1=E_Ru^2,\qquad V_2=E_R(1-u)^2+\Delta E .$$

Setting $V_1=V_2$ removes $E_Ru^2$ from both sides. What remains is linear in $u$:

$$0=E_R-2E_Ru+\Delta E,\qquad u_0=\frac{E_R+\Delta E}{2E_R}.$$

Inserting $u_0$ in $V_1$ gives the quoted barrier. In the barrier, the assumption acts in this one cancellation, and it has two consequences: there is a single crossing, and the slope difference $V_1'-V_2'=2E_R$ is the same at every offset.

## "For small offsets"

Expanding the square gives

$$E_{12}=\frac{E_R}{4}+\frac{\Delta E}{2}+\frac{\Delta E^2}{4E_R}.$$

The middle term supplies the factor $\exp(-qxF/2k_BT)$. To drop the last term from an exponent, it must be small against $k_BT$, which means $|\Delta E|\ll 2\sqrt{E_Rk_BT}$. For $E_R>4k_BT$ this is stricter than $|\Delta E|\ll E_R$.

The quadratic term can also be removed by the choice of fields. Between two fields at which the offsets are $+\Delta$ and $-\Delta$, it has the same value at both ends and cancels from the ratio of capture times. Such a pair of fields isolates the effect of unequal curvature.

## "With relaxation energy $E_R$": one name, two energies

If the curvatures differ, there are two relaxation energies. A vertical capture at $u=0$ leaves the positive trap to relax by $S_2$. A vertical emission at $u=1$ leaves the neutral trap to relax by $S_1$. Define their mean and their relative difference:

$$E_R=\frac{S_1+S_2}{2},\qquad \eta=\frac{S_2-S_1}{S_2+S_1}.$$

Then $S_1=(1-\eta)E_R$ and $S_2=(1+\eta)E_R$. A positive $\eta$ means that the charged state is the stiffer one. The curvature ratio is $(1+\eta)/(1-\eta)$, since both relaxation energies refer to the same displacement.

The crossing condition is now quadratic. With $\delta=\Delta E/E_R$, its root between the minima and the barrier are

$$u=\frac{1+\eta+\delta}{1+\eta+\sqrt{D}},\qquad D=1-\eta^2-2\eta\delta,\qquad E_{12}=(1-\eta)E_Ru^2 .$$

Taking $|\Delta E|<(1-|\eta|)E_R$ keeps this crossing between the minima.

## The first correction to the barrier

The expansion in $\eta$ is shortest when the two parabolas are perturbed at the old crossing $u_0$:

$$\delta V_1=-\eta E_Ru_0^2,\qquad \delta V_2=\eta E_R(1-u_0)^2 .$$

The curves meet again after a shift $\delta u=(\delta V_2-\delta V_1)/(V_1'-V_2')$. The height changes by $\delta V_1+V_1'\,\delta u$. With $V_1'=2E_Ru_0$ and $V_1'-V_2'=2E_R$, this is

$$\delta E_{12}=(1-u_0)\,\delta V_1+u_0\,\delta V_2=\eta E_Ru_0(1-u_0)(1-2u_0).$$

Since $1-2u_0=-\Delta E/E_R$ and $u_0(1-u_0)=\tfrac14(1-\Delta E^2/E_R^2)$,

$$\boxed{\;\delta E_{12}=-\frac{\eta\,\Delta E}{4}\left(1-\frac{\Delta E^2}{E_R^2}\right)\;}$$

At fixed mean relaxation energy, the correction vanishes at zero offset. There it changes the slope of the barrier:

$$\left.\frac{dE_{12}}{d\Delta E}\right|_{\Delta E=0}=\frac12-\frac{\eta}{4}+O(\eta^3).$$

The absence of an $\eta^2$ term follows from exchanging the two states. The exchange reverses both $\eta$ and $\Delta E$, and the reverse barrier is $E_{12}-\Delta E$. Therefore

$$E_{12}(\Delta E,\eta)-\Delta E=E_{12}(-\Delta E,-\eta).$$

Differentiating at $\Delta E=0$ shows that the slopes for $\eta$ and $-\eta$ add up to 1, so the departure from 1/2 is odd in $\eta$.

## A zero at first order is not a zero

At $\Delta E=0$ the full barrier is

$$E_{12}=E_R\,\frac{1-\eta^2}{2+2\sqrt{1-\eta^2}}=\frac{E_R}{4}-\frac{3\eta^2E_R}{16}+\dots$$

Near zero offset, the second-order term therefore leads the correction to the absolute barrier. It equals the linear term $\eta\Delta E/4$ in magnitude at $|\Delta E|=3|\eta|E_R/4$. In the ratio of capture times between offsets $+\Delta$ and $-\Delta$ it drops out: by the exchange relation, the correction to the barrier difference is odd in $\eta$.

## The prefactor that the exponential hides

Take weak electronic coupling $M$, independent of coordinate and field, and a classical coordinate in thermal equilibrium. Fermi's golden rule then gives a rate proportional to the thermal average of $\delta(V_1-V_2)$ in the starting state. The delta function contributes the inverse slope difference at the crossing, which is now

$$V_1'-V_2'=2E_R\sqrt{D}.$$

Normalising the thermal distribution contributes $\sqrt{S_1/\pi k_BT}$. With the occupation factor 1/2, the capture time is

$$\tau_c=\tau_0\sqrt{\frac{D}{1-\eta}}\;e^{E_{12}/k_BT},\qquad \tau_0=\frac{\hbar\sqrt{4\pi E_Rk_BT}}{\pi|M|^2}.$$

To first order in $\eta$, the logarithm of the capture time changes by

$$\delta\ln\tau_c=\eta\left[\frac12-\frac{\Delta E}{E_R}-\frac{\Delta E}{4k_BT}\left(1-\frac{\Delta E^2}{E_R^2}\right)\right].$$

The first term does not depend on field. The second comes from the slope difference. At small offset, it is $4k_BT/E_R$ times the barrier term and has the same sign.

The quadratic crossing condition has a second root, $u=(1+\eta+\sqrt D)/2\eta$. Its height grows as $E_R/\eta^2$ when $\eta\to0$, so its Boltzmann factor vanishes faster than any power of $\eta$. It adds nothing to the expansion above.

## "By detailed balance": what survives

Both directions use the same crossing, coupling and slope difference. The barriers differ by $\Delta E$ whatever the curvatures are. The normalisations, however, belong to different wells, so

$$\frac{\tau_c}{\tau_e}=\sqrt{\frac{1+\eta}{1-\eta}}\;e^{\Delta E/k_BT}.$$

The square root is a vibrational entropy factor: the softer well offers more thermal configurations. It can be absorbed by replacing $\Delta E$ with the free-energy difference between the two states. It does not depend on field, so the field dependence of the ratio is that of the equal-curvature result.

## How large for a hydroxyl-E′ model trap?

Consider a model hole trap in a gate oxide, standing in for a hydroxyl-E′ centre. Its mean relaxation energy is assumed to be 1, 1.5 or 2 eV. The depth is an assumed 1 nm, the zero-field offset an assumed 0.5 eV, and the curvature parameter an assumed $\eta=$ 0.2. The curvature ratio is then 1.50.

Let the temperature be 400 K, so that $k_BT=$ 0.0345 eV, and let the field rise from $F_a=$ 0.4 to $F_b=$ 0.6 V/nm. The offset runs from 0.100 to −0.100 eV, symmetrically about zero. The equal-curvature result is

$$L_0=\ln\frac{\tau_c(F_a)}{\tau_c(F_b)}=\frac{qx(F_b-F_a)}{2k_BT},$$

which equals 2.90: the capture time falls by a factor 18.2.

With $\Delta=qx(F_b-F_a)/2$, the first correction to this logarithm is

$$\delta L=-\eta\,qx(F_b-F_a)\left[\frac{1}{4k_BT}\left(1-\frac{\Delta^2}{E_R^2}\right)+\frac{1}{E_R}\right].$$

The table compares it with the correction from the unexpanded crossing and prefactor. The last column is the factor by which the capture time falls when the unexpanded correction is included.

| $E_R$ (eV) | $\delta L$, first order | Correction, unexpanded | Fall in $\tau_c$ |
|---|---|---|---|
| 1 | −0.327 | −0.332 | 13.1 |
| 1.5 | −0.315 | −0.319 | 13.2 |
| 2 | −0.309 | −0.313 | 13.3 |

For the smallest $E_R$, the first-order correction is 11.3 percent of $L_0$, and for the largest it is 10.7 percent. Doubling the relaxation energy changes the correction little because the leading part, $-\eta/2$ relative to $L_0$, does not contain $E_R$. Reversing the sign of $\eta$ reverses the sign of the correction and makes capture more sensitive to field.

The second crossing can be checked in the same model. For $E_R=$ 1 eV and the lower field, it lies 23.3 eV above the neutral minimum, against 0.290 eV for the crossing between the minima.

## Does a slope of one half prove equal curvature?

The local slope of the barrier is

$$\frac{dE_{12}}{d\Delta E}=\frac{V_1'}{V_1'-V_2'}=\frac{(1-\eta)u}{\sqrt D}\approx\frac12+\frac{\Delta E}{2E_R}-\frac{\eta}{4},$$

where the last form keeps first powers of $\eta$ and $\Delta E/E_R$. The two departures from 1/2 cancel at $\Delta E=\eta E_R/2$. For $E_R=$ 1 eV, this is the offset at the lower field, where the unexpanded slope is 0.502. At the upper field it is 0.400. A slope of 1/2 at one field can thus hide unequal curvatures, while the change of slope with field exposes the quadratic term.

## Reading a depth from capture times

Suppose that the trap depth is inferred from the two capture times with the equal-curvature rule:

$$x_{\rm app}=\frac{2k_BT}{q(F_b-F_a)}\ln\frac{\tau_c(F_a)}{\tau_c(F_b)}.$$

For the model trap with $E_R=$ 1 eV, this yields 0.886 nm instead of 1 nm. For $E_R=$ 2 eV it yields 0.892 nm. The inferred depth is too small because a stiffer charged state gives capture less than half of the offset change.

Emission takes the remainder. Differentiating the corrected detailed-balance ratio gives

$$x=\frac{k_BT}{q}\,\frac{d}{dF}\ln\frac{\tau_e}{\tau_c},$$

without $\eta$ or $E_R$. Using both times removes the equal-curvature assumption from the depth, under the remaining premises of fixed coupling, fixed occupation and a classical coordinate.

## Which relaxation energy was quoted?

The correction to the absolute barrier depends on what is held fixed. Suppose that the quoted energy is $S_2$, the relaxation after vertical capture, and that it is inserted as $E_R$ in the equal-curvature formula. The true mean is $S_2/(1+\eta)\approx(1-\eta)S_2$. At zero offset, the barrier then moves at first order:

$$E_{12}\approx\frac{S_2}{4}-\frac{\eta S_2}{4}.$$

With the assumed $\eta$, the first-order shift is −0.0500 eV for $S_2=$ 1 eV and −0.100 eV for $S_2=$ 2 eV. The corresponding Boltzmann factors in the capture time are 0.234 and 0.0550. This shift does scale with the relaxation energy.

At zero offset, the first-order barrier slope is $1/2-\eta/4$ under either convention. Near zero offset and for a known trap depth, the field sensitivity therefore tests the difference in curvature, while the absolute capture time also requires a statement of which relaxation energy is meant.